**Density-of-states masses of warped valence bands by angular quadrature**

The program computes $m_d/m_0=\langle g^{-3/2}\rangle^{2/3}$, where $g$ is the direction-dependent inverse mass of the four-band Luttinger model and the brackets denote an average over directions. The parameters $\gamma_1,\gamma_2,\gamma_3$ and the spin-orbit splitting $\Delta$ are rough values for silicon. It asserts that the closed form of $g$ agrees with diagonalization, and that the masses agree with a cube-face integration of diagonalized energies and with a count of lattice points in $\mathbf k$ space. It also asserts that the observed convergence rate exceeds the branch-point prediction by less than 35 % for two parameter sets. A six-band calculation is required to return the four-band effective density of states at very low temperature and to be stable against a change of mesh. The output gives $0.516\,m_0$ for heavy holes and $0.155\,m_0$ for light holes. At 300 K the six-band effective density of states is 2.41 times the four-band value, and the two deepest of the six bands hold about 1.2 % of it. This is not the full share of the split-off $J=1/2$ states, which also mix into the upper four bands.

## Numerical verification

```python
# Result under test: in the four-band Luttinger model the density-of-states
# mass of each hole band is m_d/m0 = < g^(-3/2) >^(2/3), where < > is the
# average over directions and hole energy = (hbar^2 k^2 / 2 m0) g(direction).
# g = gamma1 -+ 2 sqrt(gamma2^2 + 3 (gamma3^2 - gamma2^2) s),
# s = nx^2 ny^2 + ny^2 nz^2 + nz^2 nx^2; upper sign heavy, lower sign light.
# Hole energies are counted positive downwards from the valence-band edge.
# Rough rounded silicon parameters are used; DELTA is the spin-orbit splitting.
import numpy as np
import mpmath as mp
from scipy import constants as const

SILICON = (4.3, 0.34, 1.45)
DELTA = 0.044            # eV
TEMPERATURE = 300.0      # K
HOLE_DENSITY = 1.0e18    # cm^-3
KB_EV = const.k / const.e


def inverse_masses(directions, gammas):
    """Closed-form heavy and light inverse masses for unit vectors."""
    g1, g2, g3 = gammas
    x2, y2, z2 = np.moveaxis(directions**2, -1, 0)
    s = x2 * y2 + y2 * z2 + z2 * x2
    root = np.sqrt(g2**2 + 3 * (g3**2 - g2**2) * s)
    return np.array([g1 - 2 * root, g1 + 2 * root])


# Spin-3/2 matrices and the four-band Hamiltonian in units hbar^2/(2 m0)
J_PLUS = np.diag([np.sqrt(3.0), 2.0, np.sqrt(3.0)], 1).astype(complex)
J = [(J_PLUS + J_PLUS.T) / 2, (J_PLUS - J_PLUS.T) / 2j,
     np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)]


def four_band_levels(k, gammas):
    g1, g2, g3 = gammas
    k2 = np.sum(k**2, axis=-1)
    h = (g1 + 2.5 * g2) * k2[..., None, None] * np.eye(4, dtype=complex)
    for i in range(3):
        h = h - 2 * g2 * (k[..., i]**2)[..., None, None] * (J[i] @ J[i])
        j = (i + 1) % 3
        sym = (J[i] @ J[j] + J[j] @ J[i]) / 2
        h = h - 4 * g3 * (k[..., i] * k[..., j])[..., None, None] * sym
    return np.linalg.eigvalsh(h)


def polar_average(n, gammas):
    """< g^(-3/2) > with 2n Gauss nodes in cos(theta), n midpoints in phi."""
    u, w = np.polynomial.legendre.leggauss(2 * n)
    phi = (np.arange(n) + 0.5) * np.pi / (2 * n)
    sin_t = np.sqrt(1 - u**2)[:, None]
    dirs = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi),
                     u[:, None] * np.ones(n)], axis=-1)
    values = inverse_masses(dirs, gammas)**-1.5
    return np.einsum('bij,i->b', values, w) / (2 * n)


def face_rule(n):
    """Directions and weights on a quarter of a cube face; weights sum to 1."""
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1) / 2, w / 2
    a, b = np.meshgrid(t, t, indexing='ij')
    r2 = 1 + a**2 + b**2
    dirs = np.stack([np.ones_like(a), a, b], axis=-1) / np.sqrt(r2)[..., None]
    weights = 6 / np.pi * np.outer(w, w) / r2**1.5
    return dirs.reshape(-1, 3), weights.ravel()


def face_average(n, gammas):
    dirs, weights = face_rule(n)
    return inverse_masses(dirs, gammas)**-1.5 @ weights


def reference_average(gammas):
    """Independent reference: diagonalized energies on the cube face."""
    dirs, weights = face_rule(40)
    levels = four_band_levels(dirs, gammas)
    return np.array([weights @ levels[:, 0]**-1.5,
                     weights @ levels[:, 2]**-1.5])


# Closed-form levels against diagonalization in random directions
rng = np.random.default_rng(4)
test_dirs = rng.normal(size=(200, 3))
test_dirs /= np.linalg.norm(test_dirs, axis=1)[:, None]
test_levels = four_band_levels(test_dirs, SILICON)
closed = inverse_masses(test_dirs, SILICON)
assert np.allclose(test_levels, closed[[0, 0, 1, 1]].T, atol=1e-11)

# Converged averages by two different coordinate systems
ref = reference_average(SILICON)
converged = polar_average(64, SILICON)
assert np.allclose(converged, ref, rtol=1e-11)
m_heavy, m_light = converged**(2 / 3)

# State counting on a Cartesian lattice; tolerance set by the ragged surface
n_lat, box = 48, 0.72
axis = (np.arange(n_lat) + 0.5) * box / n_lat
lattice = np.stack(np.meshgrid(axis, axis, axis, indexing='ij'),
                   axis=-1).reshape(-1, 3)
lat_levels = four_band_levels(lattice, SILICON)
count_masses = []
for column, energy in ((0, 1.0), (2, 2.4)):
    volume = 8 * np.sum(lat_levels[:, column] < energy) * (box / n_lat)**3
    count_masses.append((volume / (4 * np.pi / 3 * energy**1.5))**(2 / 3))
assert np.allclose(count_masses, [m_heavy, m_light], rtol=1e-2)


# Convergence rate predicted from the branch point of the square root
def predicted_rate(gammas):
    _, g2, g3 = gammas
    s0 = g2**2 / (3 * (g3**2 - g2**2))
    eta = np.arcsinh(np.sqrt((np.sqrt(1 + 4 * s0) - 1) / 2))
    return s0, 4 * eta


def observed_rate(gammas, n1, n2):
    exact = reference_average(gammas)[0]
    e1 = abs(polar_average(n1, gammas)[0] - exact)
    e2 = abs(polar_average(n2, gammas)[0] - exact)
    return np.log(e1 / e2) / (n2 - n1)


OTHER = (4.3, 0.70, 1.45)
s0_si, rate_si = predicted_rate(SILICON)
rate_other = predicted_rate(OTHER)[1]
seen_si = observed_rate(SILICON, 16, 32)
seen_other = observed_rate(OTHER, 8, 16)
# The power of n before the exponential makes the observed rate larger
assert 1.0 < seen_si / rate_si < 1.35
assert 1.0 < seen_other / rate_other < 1.35
face_errors = {n: face_average(n, SILICON)[0]**(2 / 3) - m_heavy
               for n in (8, 16)}
polar_error_16 = polar_average(16, SILICON)[0]**(2 / 3) - m_heavy
assert abs(face_errors[16]) < abs(polar_error_16)

# Six-band Hamiltonian: p orbitals times spin, with spin-orbit coupling
L = np.zeros((3, 3, 3), dtype=complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c], L[a, c, b] = -1j, 1j
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_SIGMA = sum(np.kron(L[i], PAULI[i]) for i in range(3))
SPIN_ORBIT = (np.eye(6) - L_SIGMA) / 3


def orbital_part(dirs, gammas):
    g1, g2, g3 = gammas
    m = 6 * g3 * dirs[:, :, None] * dirs[:, None, :]
    for i in range(3):
        m[:, i, i] = (g1 - 2 * g2) + 6 * g2 * dirs[:, i]**2
    return np.einsum('dij,st->disjt', m, np.eye(2)).reshape(-1, 6, 6)


assert np.allclose(np.linalg.eigvalsh(SPIN_ORBIT), [0, 0, 0, 0, 1, 1],
                   atol=1e-12)
special = np.array([[1, 0, 0], [1, 1, 1], [1, 1, 0]], dtype=float)
special /= np.linalg.norm(special, axis=1)[:, None]
special_orb = orbital_part(special, SILICON)
edge_g = inverse_masses(special, SILICON)[0]
for splitting in (0.1, 1.0, 10.0):
    low = np.linalg.eigvalsh(special_orb + splitting * SPIN_ORBIT)[:, 0]
    assert np.allclose(low[:2], edge_g[:2], atol=1e-10)
far_g110 = np.linalg.eigvalsh(special_orb[2] + 1e-9 * SPIN_ORBIT)[0]
assert abs(far_g110 - (SILICON[0] + SILICON[1] - 3 * SILICON[2])) < 1e-7


def thermal_weights(temp, n_dir=18, n_rad=80):
    """(m/m0)^(3/2) from the Boltzmann sum: upper four states, lowest two.

    Wave number is in units sqrt(2 m0 k T)/hbar, energy in units k T."""
    dirs, w_dir = face_rule(n_dir)
    t, w = np.polynomial.legendre.leggauss(n_rad)
    x, w_rad = 5.5 * (t + 1), 5.5 * w
    h = (x**2)[None, :, None, None] * orbital_part(dirs, SILICON)[:, None]
    h = h + DELTA / (KB_EV * temp) * SPIN_ORBIT
    boltz = np.exp(-np.linalg.eigvalsh(h))
    sums = np.einsum('d,r,drs->s', w_dir, w_rad * x**2, boltz)
    sums *= 4 * np.pi / (2 * np.pi**1.5)
    return np.array([sums[:4].sum(), sums[4:].sum()])


weight4 = m_heavy**1.5 + m_light**1.5
m_valence = weight4**(2 / 3)
assert abs(thermal_weights(0.01).sum() / weight4 - 1) < 1e-3
six = {temp: thermal_weights(temp) for temp in (4.0, 77.0, TEMPERATURE)}
coarse = thermal_weights(TEMPERATURE, 12, 60)
six_shift = coarse.sum() / six[TEMPERATURE].sum() - 1
assert abs(six_shift) < 1e-4
assert np.allclose(coarse, six[TEMPERATURE], rtol=1e-3)
ratios = {temp: parts.sum() / weight4 for temp, parts in six.items()}
assert 1 < ratios[4.0] < ratios[77.0] < ratios[TEMPERATURE]

# Effective density of states and Fermi level at the temperature of use
kt_mev = 1e3 * KB_EV * TEMPERATURE
free_nv = 2e-6 * (const.m_e * const.k * TEMPERATURE
                  / (2 * np.pi * const.hbar**2))**1.5
nv4 = free_nv * weight4
nv6 = free_nv * six[TEMPERATURE].sum()
filling = HOLE_DENSITY / nv4
eta_boltz = np.log(filling)
eta_fermi = float(mp.findroot(
    lambda y: mp.re(-mp.polylog(1.5, -mp.exp(y))) - filling, eta_boltz))
assert abs(eta_fermi - eta_boltz - filling / np.sqrt(8)) < 1e-3

# Simpler estimates and parameter sensitivity
gamma_bar = (2 * SILICON[1] + 3 * SILICON[2]) / 5
m_sphere = 1 / (SILICON[0] - 2 * gamma_bar)
face_dirs, face_w = face_rule(40)
m_mean_inverse = 1 / (inverse_masses(face_dirs, SILICON)[0] @ face_w)
shifted = (SILICON[0], SILICON[1], 1.01 * SILICON[2])
m_shifted = polar_average(64, shifted)[0]**(2 / 3)

print("gamma1, gamma2, gamma3 (rough Si):", *SILICON)
print(f"spin-orbit splitting (rough Si): {1e3 * DELTA:.0f} meV")
for name, g_h, g_l in zip(("[100]", "[111]", "[110]"), edge_g,
                          inverse_masses(special, SILICON)[1]):
    print(f"{name} heavy, light mass: {1 / g_h:.4f}, {1 / g_l:.4f} m0")
print("polar rule: n, heavy mass, its error, light mass, its error (m0)")
for n in (4, 8, 16, 32):
    mh, ml = polar_average(n, SILICON)**(2 / 3)
    print(f"{n:3d} {mh:.8f} {mh - m_heavy:+.1e} "
          f"{ml:.8f} {ml - m_light:+.1e}")
print(f"converged average of g^-3/2, heavy: {converged[0]:.6f}")
print(f"converged average of g^-3/2, light: {converged[1]:.6f}")
print(f"converged heavy DOS mass: {m_heavy:.6f} m0")
print(f"converged light DOS mass: {m_light:.6f} m0")
print(f"lattice-count heavy mass: {count_masses[0]:.4f} m0")
print(f"lattice-count light mass: {count_masses[1]:.4f} m0")
print(f"branch-point distance s0: {s0_si:.5f}")
print(f"Si error decay per n, predicted: {rate_si:.3f}")
print(f"Si error decay per n, observed 16-32: {seen_si:.3f}")
print(f"gamma2={OTHER[1]:.2f} decay per n, predicted: {rate_other:.3f}")
print(f"gamma2={OTHER[1]:.2f} decay, observed 8-16: {seen_other:.3f}")
for n, err in face_errors.items():
    print(f"cube-face rule n={n}, heavy-mass error: {err:+.1e} m0")
print(f"spherical-model gamma: {gamma_bar:.4f}")
print(f"spherical-model heavy mass: {m_sphere:.4f} m0")
print(f"heavy mass from mean inverse mass: {m_mean_inverse:.4f} m0")
print(f"heavy-mass change, gamma3 +1%: {100*(m_shifted/m_heavy-1):.2f} %")
print(f"combined valence DOS mass: {m_valence:.4f} m0")
print(f"temperature of use: {TEMPERATURE:.0f} K, kT = {kt_mev:.2f} meV")
print(f"N_v for mass m0: {free_nv:.4e} cm^-3")
print(f"N_v four-band: {nv4:.4e} cm^-3")
print(f"N_v six-band: {nv6:.4e} cm^-3")
for temp, ratio in ratios.items():
    print(f"N_v six-band/four-band at {temp:.0f} K: {ratio:.4f}")
print(f"six-band thermal DOS mass, 300 K: "
      f"{six[TEMPERATURE].sum()**(2/3):.4f} m0")
print(f"share of six-band N_v in two deepest bands, 300 K: "
      f"{100 * six[TEMPERATURE][1] / six[TEMPERATURE].sum():.2f} %")
print(f"six-band mesh shift (12,60)-(18,80): {six_shift:+.1e} relative")
print(f"[110] heavy inverse mass, edge: {edge_g[2]:.4f}")
print(f"[110] heavy inverse mass, large k: {far_g110:.4f}")
print(f"free-hole density: {HOLE_DENSITY:.1e} cm^-3")
print(f"E_F-E_v four-band Boltzmann: {-kt_mev * eta_boltz:.2f} meV")
print(f"E_F-E_v four-band Fermi-Dirac: {-kt_mev * eta_fermi:.2f} meV")
print(f"E_F-E_v six-band Boltzmann: "
      f"{kt_mev * np.log(nv6 / HOLE_DENSITY):.2f} meV")
print("all assertions hold")
```

Output:

```
gamma1, gamma2, gamma3 (rough Si): 4.3 0.34 1.45
spin-orbit splitting (rough Si): 44 meV
[100] heavy, light mass: 0.2762, 0.2008 m0
[111] heavy, light mass: 0.7143, 0.1389 m0
[110] heavy, light mass: 0.5664, 0.1463 m0
polar rule: n, heavy mass, its error, light mass, its error (m0)
  4 0.51574373 -5.8e-05 0.15438464 -2.5e-04
  8 0.51580631 +4.1e-06 0.15462919 -7.6e-06
 16 0.51580219 +1.4e-08 0.15463674 -2.6e-08
 32 0.51580218 +6.1e-13 0.15463677 -1.1e-12
converged average of g^-3/2, heavy: 0.370446
converged average of g^-3/2, light: 0.060809
converged heavy DOS mass: 0.515802 m0
converged light DOS mass: 0.154637 m0
lattice-count heavy mass: 0.5160 m0
lattice-count light mass: 0.1546 m0
branch-point distance s0: 0.01939
Si error decay per n, predicted: 0.550
Si error decay per n, observed 16-32: 0.629
gamma2=0.70 decay per n, predicted: 1.200
gamma2=0.70 decay, observed 8-16: 1.343
cube-face rule n=8, heavy-mass error: -3.9e-08 m0
cube-face rule n=16, heavy-mass error: -9.1e-13 m0
spherical-model gamma: 1.0060
spherical-model heavy mass: 0.4371 m0
heavy mass from mean inverse mass: 0.4821 m0
heavy-mass change, gamma3 +1%: 1.33 %
combined valence DOS mass: 0.5708 m0
temperature of use: 300 K, kT = 25.85 meV
N_v for mass m0: 2.5094e+19 cm^-3
N_v four-band: 1.0822e+19 cm^-3
N_v six-band: 2.6098e+19 cm^-3
N_v six-band/four-band at 4 K: 1.0127
N_v six-band/four-band at 77 K: 1.4153
N_v six-band/four-band at 300 K: 2.4116
six-band thermal DOS mass, 300 K: 1.0265 m0
share of six-band N_v in two deepest bands, 300 K: 1.17 %
six-band mesh shift (12,60)-(18,80): -4.4e-10 relative
[110] heavy inverse mass, edge: 1.7656
[110] heavy inverse mass, large k: 0.2900
free-hole density: 1.0e+18 cm^-3
E_F-E_v four-band Boltzmann: 61.57 meV
E_F-E_v four-band Fermi-Dirac: 60.73 meV
E_F-E_v six-band Boltzmann: 84.33 meV
all assertions hold
```
